# Why a Rhines Pack Changes the Activation Energy of Internal Oxidation

**Q.** I seal a dilute copper–aluminium alloy in a powder mixture of copper and Cu₂O, anneal it, and measure the depth $\xi$ of the zone containing alumina precipitates. I define the rate constant by $\xi^2=kt$. Since oxygen diffuses through the copper to the front, I expected the slope of $\ln k$ against $-1/(k_BT)$ to be the oxygen migration energy. Why is it steeper?

**A.** Start with what $k$ measures. Let $N_O$ be the number of dissolved oxygen atoms per metal atom at the surface, $D_O$ the oxygen diffusivity, $N_B$ the solute fraction and $\nu$ the number of oxygen atoms bound by each solute atom. For alumina $\nu=3/2$. Let $n$ be the number of metal atoms per volume.

Assume first that the solute is immobile and that its oxide is so stable that the free oxygen concentration is practically zero at the front. If little oxygen is dissolved compared with the amount needed for reaction, $N_O\ll\nu N_B$, the oxygen profile adjusts quickly while the front moves slowly. The profile is then nearly a straight line from $N_O$ to zero, and the inward flux is

$$J=nD_O\frac{N_O}{\xi}.$$

Advancing the front by $d\xi$ consumes $n\nu N_B\,d\xi$ oxygen atoms per area. Equating supply and consumption gives

$$nD_O\frac{N_O}{\xi}=n\nu N_B\frac{d\xi}{dt},
\qquad
\xi\,d\xi=\frac{D_ON_O}{\nu N_B}\,dt.$$

Integration from zero depth gives $\xi^2/2=D_ON_Ot/(\nu N_B)$, so

$$k=\frac{2N_OD_O}{\nu N_B}.$$

The constant contains a product: how much oxygen enters, and how fast it moves. With $\nu$ and $N_B$ held fixed,

$$\frac{d\ln k}{d[-1/(k_BT)]}
=\frac{d\ln D_O}{d[-1/(k_BT)]}
+\frac{d\ln N_O}{d[-1/(k_BT)]}.$$

The slope is the migration energy alone only if $N_O$ doesn't vary with temperature.

**Q.** Does the first term really contain nothing but migration? Many diffusion coefficients include a defect formation energy.

**A.** Oxygen is treated here as a dilute interstitial on the octahedral sites of the fcc metal. Its neighbouring sites are nearly all empty, so it needn't wait for a vacancy to form. Each site has 12 neighbours at distance $a/\sqrt2$, where $a$ is the lattice constant. If $\Gamma$ is the jump rate to each neighbour, the mean square displacement of uncorrelated jumps is

$$\langle r^2\rangle=12\Gamma t\left(\frac{a}{\sqrt2}\right)^2=6a^2\Gamma t.$$

In three dimensions $\langle r^2\rangle=6D_Ot$, hence $D_O=a^2\Gamma$. In the harmonic classical rate model, $\Gamma=f e^{-E_{\rm mig}/k_BT}$ with a constant attempt rate $f$. Therefore

$$D_O=a^2f\,e^{-E_{\rm mig}/k_BT},
\qquad
\frac{d\ln D_O}{d[-1/(k_BT)]}=E_{\rm mig}.$$

The algebra is in atomic units, with $k_BT$ an energy in hartree. No electronic constant enters, so the formulas keep their form in other consistent units.

**Q.** Then the pack must change $N_O$. What does it hold fixed?

**A.** It holds an equilibrium between two condensed phases, not an oxygen pressure. Write the reactions per oxygen atom:

$$\text{oxide}\rightleftharpoons\text{metal}+\tfrac12{\rm O_2},
\qquad
\tfrac12{\rm O_2}\rightleftharpoons[{\rm O}].$$

Here $[{\rm O}]$ is oxygen dissolved in the metal. Denote the standard free energies by $G_{\rm diss}$ and $G_{\rm sol}$, the enthalpies by $H_{\rm diss}$ and $H_{\rm sol}$, and let $p$ be the oxygen pressure divided by 1 bar. Both pack solids are taken as pure, so their activities are one.

For an ideal gas, half a mole of O₂ per mole of O contributes $\tfrac12k_BT\ln p$ to the free energy per oxygen atom. Equilibrium of the first reaction requires

$$G_{\rm diss}+\tfrac12k_BT\ln p=0,
\qquad
\sqrt p=e^{-G_{\rm diss}/k_BT}.$$

The quantities of powder and the gas volume don't appear. They matter only if one solid is used up, because this condition then ceases to apply.

For the second reaction we need the mixing entropy. Distributing $m$ oxygen atoms over $M$ sites gives a mixing free energy

$$F_{\rm mix}=k_BT\left[m\ln\frac mM+(M-m)\ln\left(1-\frac mM\right)\right].$$

Its derivative with respect to $m$ is $k_BT\ln[m/(M-m)]$, because the constant terms $+1$ and $-1$ cancel. There is one octahedral site per metal atom, so for small filling this becomes $k_BT\ln N_O$. Equilibrium with the gas then reads

$$G_{\rm sol}+k_BT\ln N_O-\tfrac12k_BT\ln p=0,$$

or $N_O=\sqrt p\,e^{-G_{\rm sol}/k_BT}$. The square root arises because one O₂ molecule supplies two dissolved atoms. Inserting the pack pressure,

$$N_O=e^{-(G_{\rm diss}+G_{\rm sol})/k_BT}.$$

**Q.** Those are free energies. How do they become enthalpies in an Arrhenius slope?

**A.** Set $\beta=1/(k_BT)$. For either reaction at its standard pressure, $dG/dT=-S$ and $dT/d\beta=-k_BT^2$. Thus

$$\frac{d(\beta G)}{d\beta}
=G+\beta\frac{dG}{dT}\frac{dT}{d\beta}
=G+\beta(-S)(-k_BT^2)
=G+TS=H.$$

This holds even if $H$ and $S$ vary with temperature; the slope is then local. Since $\ln N_O=-\beta(G_{\rm diss}+G_{\rm sol})$,

$$-\frac{d\ln N_O}{d\beta}=H_{\rm diss}+H_{\rm sol}.$$

Adding the diffusivity term gives

$$E_{\rm pack}=E_{\rm mig}+H_{\rm diss}+H_{\rm sol}.$$

The entropies help set the size of $k$, but don't enter its slope when they are constant.

**Q.** Does an oxygen atom have to climb a barrier equal to this whole sum?

**A.** No. Only $E_{\rm mig}$ belongs to the jump. The other two terms describe how the number of available oxygen atoms changes with temperature. They would be there even if dissociation and dissolution were infinitely fast, and the derivation in fact assumes equilibrium at the surface.

The gas is also just an intermediate reference. Adding the two reactions removes it:

$$\text{oxide}\rightleftharpoons\text{metal}+[{\rm O}].$$

The combined enthalpy $H_{\rm diss}+H_{\rm sol}$ is that of transferring oxygen from the oxide into solution. Equilibrium doesn't depend on whether an atom travels through the gas or across a powder contact. Note that $H_{\rm diss}$ is per oxygen atom; an enthalpy quoted per O₂ molecule must be halved.

**Q.** What would that mean for my copper alloy?

**A.** Take rough typical inputs: $E_{\rm mig}=0.70$ eV, $H_{\rm diss}=1.75$ eV and $H_{\rm sol}=-0.20$ eV. The constant entropies are $8.5k_B$ for dissociation and $-3.5k_B$ for dissolution. A lattice constant of 3.61 Å and an attempt rate of $10^{13}$ s⁻¹ give a diffusion prefactor of 0.0130 cm²/s. The alloy has $N_B=0.010$, so $\nu N_B=0.015$.

At 1273 K, $k_BT=0.1097$ eV. The dissolved oxygen fraction is

$$N_O=\exp\left(8.5-3.5-\frac{1.75-0.20}{0.1097}\right)
\simeq1.08\times10^{-4}.$$

With $D_O=2.21\times10^{-5}$ cm²/s,

$$k=\frac{2(1.084\times10^{-4})(2.207\times10^{-5})}{0.015}
=3.19\times10^{-7}\ {\rm cm^2/s}.$$

After 20 h, or 72,000 s, the depth is $\sqrt{kt}\simeq1515$ µm.

The two ends of the temperature range show where the slope comes from:

| Quantity | 1173 K | 1323 K |
|---|---:|---:|
| $p$ (Torr) | $1.66\times10^{-5}$ | $8.42\times10^{-4}$ |
| $N_O$ | $3.25\times10^{-5}$ | $1.85\times10^{-4}$ |
| $D_O$ (cm²/s) | $1.28\times10^{-5}$ | $2.81\times10^{-5}$ |
| $k$ (cm²/s) | $5.55\times10^{-8}$ | $6.92\times10^{-7}$ |

On heating, $D_O$ rises by a factor of 2.19 and $N_O$ by 5.69. Their product rises by 12.5. Between these temperatures $1/(k_BT)$ falls by 1.122 eV⁻¹, so

$$\frac{\ln2.19}{1.122}\simeq0.70\ {\rm eV},
\qquad
\frac{\ln5.69}{1.122}\simeq1.55\ {\rm eV}.$$

Their sum is $E_{\rm pack}=2.25$ eV, or 217 kJ/mol. More than two thirds of the slope comes from the changing oxygen content.

**Q.** The dissolution enthalpy is negative. Shouldn't hotter copper then dissolve less oxygen?

**A.** At constant oxygen pressure it does, with these inputs. In the pack, however, $p$ rises by a factor of about 51 over the range. Its square root rises by 7.1, while the dissolution factor $e^{-H_{\rm sol}/k_BT}$ falls to about 0.80 of its starting value. The product is the increase of 5.7 in $N_O$.

If you held $p$ constant instead, the relation $N_O=\sqrt p\,e^{-G_{\rm sol}/k_BT}$ would give

$$E_p=E_{\rm mig}+H_{\rm sol}=0.70-0.20=0.50\ {\rm eV}.$$

This is smaller than the migration energy, and it assumes that the surface stays in equilibrium with the gas. A possible setting is $1.66\times10^{-5}$ Torr throughout, the dissociation pressure at 1173 K. At higher temperatures it lies below the dissociation pressure, so Cu₂O isn't stable. Such a thin gas may not keep the surface in equilibrium: with the molecular-supply model described below, 20 h holds at this pressure would give a slope of about 0.46 eV.

A third arrangement is a large reservoir of CO and CO₂ with fixed ratio $r=p_{\rm CO_2}/p_{\rm CO}$. For ${\rm CO_2}\rightleftharpoons{\rm CO}+\tfrac12{\rm O_2}$, with standard free energy $G_{\rm mix}$, equilibrium gives $\sqrt p=r\,e^{-G_{\rm mix}/k_BT}$. The slope is then $E_{\rm mig}+H_{\rm mix}+H_{\rm sol}$. The same alloy can therefore have different activation energies under different controls, with no change in the way oxygen jumps.

**Q.** Can I recover the migration energy from pack data?

**A.** Yes, if the surface stays in equilibrium, the solute hardly moves and you know $N_O$ at each temperature under the same pack conditions. Rearrangement gives

$$D_O=\frac{\nu N_B}{2}\frac{k}{N_O}.$$

Plotting $\ln(k/N_O)$ removes the entire solubility contribution in the dilute limit. Dividing by $\sqrt p$ alone removes $H_{\rm diss}$ but leaves $H_{\rm sol}$. If the gas delivers oxygen too slowly, the recovered energy can be wrong: with the molecular-supply model described below, 20 h holds would give 0.78 eV instead of 0.70 eV.

**Q.** You replaced the oxygen profile by a straight line. Does that alter the activation energy?

**A.** Slightly. For an immobile solute, the time-dependent diffusion equation has a solution with $\xi=2\gamma\sqrt{D_Ot}$ and

$$N(x,t)=N_O\left[1-\frac{{\rm erf}(x/2\sqrt{D_Ot})}{{\rm erf}\,\gamma}\right].$$

It equals $N_O$ at the surface and zero at the front. Since the derivative of ${\rm erf}\,z$ is $2e^{-z^2}/\sqrt\pi$, the front balance becomes

$$\frac{D_ON_Oe^{-\gamma^2}}{\sqrt{\pi D_Ot}\,{\rm erf}\,\gamma}
=\nu N_B\gamma\sqrt{\frac{D_O}{t}}.$$

With $s=N_O/(\nu N_B)$, this is

$$s=\sqrt\pi\,\gamma e^{\gamma^2}{\rm erf}\,\gamma,
\qquad k=4\gamma^2D_O.$$

Take the logarithm of the first equation and differentiate:

$$\frac{d\ln s}{d\ln\gamma}
=1+2\gamma^2+\frac{2\gamma e^{-\gamma^2}}{\sqrt\pi\,{\rm erf}\,\gamma}.$$

The solubility slope is therefore multiplied by

$$w=\frac{d\ln\gamma^2}{d\ln s}
=\frac{2}{1+2\gamma^2+2\gamma e^{-\gamma^2}/(\sqrt\pi\,{\rm erf}\,\gamma)},$$

and the local activation energy is $E_{\rm mig}+w(H_{\rm diss}+H_{\rm sol})$. For small $\gamma$, the last term in the denominator is $1-2\gamma^2/3$ to this order. Hence $w\simeq1-2\gamma^2/3$. Since $s\simeq2\gamma^2$, this is $w\simeq1-s/3$.

In the example $s$ runs from 0.0022 to 0.0123, and $w=0.998$ at 1248 K. The fitted slope is 2.247 eV instead of 2.250 eV. At $s=0.5$, by contrast, $w=0.871$; a finite-difference calculation of diffusion with immediate reaction gives 0.870.

A further test obtained $N_O$ by minimizing the pack's free energy numerically, then used it in that finite-difference calculation at 1173 and 1323 K. The resulting slope was 2.247 eV. Doubling the number of cells from 5 to 10 shifted it by −0.0003 eV. Dividing $k$ by $N_O$ gave 0.698 eV with 5 cells; the mesh-free value is $2.247-1.550=0.697$ eV. Both are close to the input migration energy of 0.70 eV, and the remaining 0.003 eV is the effect of $w<1$.

**Q.** Aluminium also diffuses in copper. What if it moves towards the front?

**A.** Then the front must oxidize extra solute. Let $D_B$ be the solute diffusivity and $\phi=D_O/D_B$. Ahead of the front,

$$N_B(x,t)=N_B\left[1-
\frac{{\rm erfc}(x/2\sqrt{D_Bt})}{{\rm erfc}(\gamma\sqrt\phi)}\right],$$

where the unadorned $N_B$ is the initial fraction. This profile vanishes at the front, so oxygen arriving from one side must match $\nu$ times the solute arriving from the other:

$$\frac{N_O\sqrt{D_O}\,e^{-\gamma^2}}{{\rm erf}\,\gamma}
=\frac{\nu N_B\sqrt{D_B}\,e^{-\gamma^2\phi}}{{\rm erfc}(\gamma\sqrt\phi)}.$$

The common factor $1/\sqrt{\pi t}$ has cancelled. Rearranging,

$$s=\frac{e^{\gamma^2}{\rm erf}\,\gamma}
{\sqrt\phi\,e^{\gamma^2\phi}{\rm erfc}(\gamma\sqrt\phi)}.$$

When $\gamma\sqrt\phi\gg1$, ${\rm erfc}(z)\simeq e^{-z^2}/(z\sqrt\pi)$ restores the immobile-solute law.

For a rough solute diffusivity with prefactor 0.1 cm²/s and activation energy 1.9 eV, $k$ is lowered by 2.4% at 1173 K and 1.6% at 1323 K, relative to the immobile solute. The fitted slope moves from 2.247 to 2.254 eV. This model assumes that precipitates don't join into a continuous layer. If they do, transport through that layer controls growth and these formulas fail.

**Q.** The pack pressure is tiny. Can the gas actually deliver enough oxygen?

**A.** Not quite at the cold end. In the copper example this makes the largest correction to the fitted slope, although at 1323 K it changes $k$ less than solute motion does. Suppose delivery is by O₂ molecules alone, the full pack pressure reaches the alloy surface, and every molecule that strikes it sticks. This describes an evacuated pack. If inert gas near 1 bar fills the gaps, O₂ must diffuse through it, and delivery by gas can be much slower than estimated here. Kinetic theory gives the incoming oxygen-atom flux

$$J_{\rm in}=\frac{2P}{\sqrt{2\pi m_{\rm O_2}k_BT}},$$

where $P$ is the actual pressure and the factor 2 counts atoms per molecule. Let $u$ be the surface oxygen content divided by its equilibrium value. Leaving requires two atoms to combine, so the return flux is $J_{\rm in}u^2$; it balances the incoming flux at $u=1$. Hence

$$J_{\rm in}(1-u^2)=nD_O\frac{N_Ou}{\xi}.$$

Define $b=nD_ON_O/J_{\rm in}$. When $b\ll\xi$, $u\simeq1-b/(2\xi)$. The growth equation $\xi\,d\xi/u=(k/2)dt$ then integrates to $\xi^2+b\xi\simeq kt$. The fractional loss in $\xi^2$ is roughly $b/\xi$, so it shrinks as the zone deepens. Cooling makes $b$ larger here, because $J_{\rm in}\propto P$ falls faster than $D_ON_O$, and also makes $\xi$ smaller.

After 20 h, the full balance gives $u=0.952$ at 1173 K and 0.997 at 1323 K. The apparent constants $\xi^2/t$ are lower by 9.7% and 0.7%, relative to the straight-profile result with surface equilibrium. Suppressing the cold points more than the hot ones raises the fitted slope to 2.33 eV, about 0.08 eV above the ideal value. That excess is neither a migration energy nor an equilibrium enthalpy.

**Q.** How closely should I expect a real copper pack to follow these numbers?

**A.** The inputs are in the usual range for copper, but they are rough, and with surface equilibrium and an immobile solute an error in any of the three energies passes almost directly into the predicted slope. When molecular supply matters, an error can be amplified: raising $H_{\rm diss}$ by 0.10 eV at fixed entropies would raise the fitted slope by about 0.47 eV. The calculated 20 h depths run from 632 to 2233 µm. A plate oxidized from both faces must therefore be thicker than about 4.5 mm at the hottest temperature, or the hold must be shortened. Surface equilibrium is the assumption most exposed at the cold end: its failure in the molecular-supply model moves the slope by 0.08 eV. A constant sticking probability below one would enlarge that shift: at 0.1 the fitted slope would be about 3.4 eV. A probability that falls on heating could reduce the shift or even reverse it, and oxygen transfer through powder contacts would reduce it if it relieves the shortage at the cold end. So 0.08 eV is not a bound.

Smaller changes come from the temperature dependence of the reaction enthalpy and from the shape of the migration barrier. An assumed heat-capacity difference of $-1.0k_B$ per oxygen atom changes $H_{\rm diss}$ by −0.013 eV across the range. For a cosine-shaped migration barrier, the classical jump-rate slope is 0.007 eV below the barrier height. Grain-boundary transport, trapping at precipitates and blocking by them are left out. With surface equilibrium and an immobile solute, a constant blocking factor in $D_O$ would change $k$ but not its slope; a temperature-dependent one would generally change both. The example also takes alumina as the only product. Near Cu/Cu₂O equilibrium, copper aluminate, CuAlO₂, can form in the outer part of the zone. It binds two oxygen atoms per aluminium atom instead of 3/2, so a single $\nu$ then no longer describes the whole zone.

To see whether surface supply matters in your specimens, compare several hold times at the lowest temperature. In this model, a supply limit makes $\xi^2/t$ rise with time towards the equilibrium value. The main computed values are in the numerical output below.

## Numbers as computed

```
Lattice constant: 3.61 angstrom
Attempt rate per direction: 1.0e+13 1/s
Diffusion prefactor of O: 0.0130 cm2/s
E_mig, H_diss, H_sol: 0.70, 1.75, -0.20 eV
S_diss, S_sol: 8.5, -3.5 kB per O
Solute fraction 0.010, O per solute 1.5
Solute diffusion: 0.1 cm2/s, 1.9 eV
Hold time: 20 h
T=1173 K: p=1.661e-05 Torr, N_O=3.250e-05
  D_O=1.281e-05 cm2/s, k=5.550e-08 cm2/s
  depth=632 um, N_O/(nu N_B)=0.00217
T=1223 K: p=6.842e-05 Torr, N_O=6.084e-05
  D_O=1.700e-05 cm2/s, k=1.379e-07 cm2/s
  depth=996 um, N_O/(nu N_B)=0.00406
T=1273 K: p=2.522e-04 Torr, N_O=1.084e-04
  D_O=2.207e-05 cm2/s, k=3.190e-07 cm2/s
  depth=1515 um, N_O/(nu N_B)=0.00723
T=1323 K: p=8.421e-04 Torr, N_O=1.849e-04
  D_O=2.808e-05 cm2/s, k=6.924e-07 cm2/s
  depth=2233 um, N_O/(nu N_B)=0.01233
Pack activation energy, formula: 2.250 eV
  same: 217.1 kJ/mol
End-to-end numerical, 10 cells: 2.2471 eV
  shift from 5 to 10 cells: -0.00026 eV
Solubility slope, minimized pack: 1.5499 eV
Solubility slope, constant p: -0.2000 eV
Constant pressure used: 1.661e-05 Torr
Constant-p activation, formula: 0.500 eV
Constant-p activation, numerical: 0.5001 eV
Pack k divided by N_O, slope: 0.6975 eV
Front law, largest error at test: 0.07 %
Weight at ratio 0.5: sim 0.8704, law 0.8710
Mobile test k/D_O: sim 0.6639, law 0.6534
Weight at 1248 K in example: 0.99819
Activation with finite O content: 2.2470 eV
Activation with mobile solute: 2.2538 eV
Mobile solute, k change at 1173 K: -2.36 %
Mobile solute, k change at 1323 K: -1.62 %
Activation with O2 supply limit: 2.3338 eV
Supply limit, k change at 1173 K: -9.74 %
Supply limit, k change at 1323 K: -0.69 %
Surface saturation, cold and hot: 0.9523, 0.9966
Heat capacity assumed: -1.0 kB per O
H_diss change over range: -0.0129 eV
Cosine-barrier slope minus E_mig: -0.0067 eV
```
